**Three-halves closing of a field-evaporation barrier**

For a smooth potential $U(x,F)$ whose minimum and barrier top merge at a critical field $F_c$, the activation energy is $Q=(4\sqrt2/3)|b|^{3/2}|c|^{-1/2}(F_c-F)^{3/2}$ to leading order. Here $b=U_{xF}$ and $c=U_{xxx}$ are taken at the merger, and both must be non-zero. The program finds minima and barrier tops numerically and asserts that their energy difference follows this law for a tilted Morse well, for the same well with polarization, and for the same well with an added image tail. It also asserts the first correction for linear tilts, the closed Morse formula, and the law for a potential with two coupled coordinates. Three exceptional potentials are asserted to give the powers 2, 5/4 and 1. For rough chromium-like parameters the output gives $F_c=30$ V/nm and, at 50 K and $10^5$ s$^{-1}$ per atom, an evaporation field of 27.9 V/nm with a barrier of 0.074 eV. The output also sizes tunnelling, zero-point motion, anharmonicity and a 1% change of field, the last of which changes the rate by a factor of 28.

## Verification by program

```python
"""Barrier of a field-tilted well near the merger of minimum and barrier top.

Result under test: Q = (4 sqrt2/3) |b|^(3/2) |c|^(-1/2) (Fc-F)^(3/2) [1+O(Fc-F)]
  U(x,F)  potential energy (eV), x position (nm), F field (V/nm)
  Fc, xc  field and place where U_x = U_xx = 0
  b, c    U_xF and U_xxx at the merger;  Q = U(barrier top) - U(minimum)
Example: Morse well D(1-exp(-alpha x))^2 - F x for a singly charged Cr ion.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar, root

x, z, F, t = sp.symbols("x z F t", real=True)
e = const.e
kB = const.k / e                      # eV/K
hbar = const.hbar / e                 # eV s


class Fold:
    """Merger point of a one-coordinate potential, found numerically."""

    def __init__(self, energy, guess):
        self.d = [sp.lambdify((x, F), energy.diff(x, n) if n else energy)
                  for n in range(6)]
        self.uF = sp.lambdify((x, F), energy.diff(F))
        sol = root(lambda p: [self.d[1](*p), self.d[2](*p)], guess, tol=1e-13)
        assert np.max(np.abs(sol.fun)) < 1e-7
        self.xc, self.Fc = sol.x
        self.b = float(sp.lambdify((x, F), energy.diff(x, F))(*sol.x))
        self.c = float(self.d[3](*sol.x))
        assert self.b < 0 and self.c < 0

    def points(self, field):
        def slope(pos):
            return self.d[1](pos, field)
        return (brentq(slope, 0.0, self.xc, xtol=1e-15),
                brentq(slope, self.xc, 3.0, xtol=1e-15))

    def Q(self, field):
        xm, xb = self.points(field)
        return self.d[0](xb, field) - self.d[0](xm, field)

    def leading(self, field):
        return (4 * np.sqrt(2) / 3 * abs(self.b)**1.5 / np.sqrt(abs(self.c))
                * (self.Fc - field)**1.5)

    def correction(self, field):
        """Relative first correction, valid for a linear tilt."""
        c3, c4, c5 = [self.d[n](self.xc, self.Fc) for n in (3, 4, 5)]
        shape = 5 * c4**2 / (72 * c3**2) - c5 / (24 * c3)
        return 0.6 * 2 * self.b * (self.Fc - field) / c3 * shape


def local_power(barrier, Fc):
    """Logarithmic slope of the barrier against the field deficit."""
    return np.log(barrier(Fc * (1 - 2e-3)) / barrier(Fc * (1 - 1e-3))) / np.log(2)


# ---- model potentials -------------------------------------------------
D, alpha, mass_u = 6.0, 10.0, 52.0
mass = mass_u * const.atomic_mass
pol_volume, image_gap = 0.002, 0.2    # nm^3, nm
pol = 4 * np.pi * const.epsilon_0 * pol_volume * 1e-9 / e   # eV/(V/nm)^2
image = e / (16 * np.pi * const.epsilon_0) * 1e9            # eV nm
well = D * (1 - sp.exp(-alpha * x))**2 - F * x
morse = Fold(well, (0.06, 28.0))
polar = Fold(well - pol * F**2 * sp.exp(-alpha * x) / 2, (0.065, 33.0))
tail = Fold(well - image / (x + image_gap), (0.065, 35.0))

# ---- tests of the one-coordinate law ----------------------------------
assert abs(morse.Fc - D * alpha / 2) < 1e-6
for model in (morse, polar, tail):
    near = model.Fc * (1 - 1e-3)
    assert abs(model.Q(near) / model.leading(near) - 1) < 3e-3
    assert abs(local_power(model.Q, model.Fc) - 1.5) < 3e-3
    xm, xb = model.points(near)
    gap = 2 * np.sqrt(2 * model.b * (model.Fc - near) / model.c)
    assert abs((xb - xm) / gap - 1) < 5e-3
    soft = np.sqrt(2 * model.b * model.c * (model.Fc - near))
    mean_curv = (model.d[2](xm, near) - model.d[2](xb, near)) / 2
    assert abs(mean_curv / soft - 1) < 1e-2
    mid, h = 0.9 * model.Fc, 1e-3     # slope of Q away from the merger
    xm, xb = model.points(mid)
    slope = (model.Q(mid + h) - model.Q(mid - h)) / (2 * h)
    assert abs(slope / (model.uF(xb, mid) - model.uF(xm, mid)) - 1) < 1e-5
for model in (morse, tail):           # first correction, linear tilts
    near = model.Fc * (1 - 2e-3)
    found = model.Q(near) / model.leading(near) - 1
    assert abs(found / model.correction(near) - 1) < 0.03
for f in (0.2, 0.6, 0.9, 0.99):       # closed Morse form
    s = np.sqrt(1 - f)
    closed = D * (s - (1 - s * s) * np.arctanh(s))
    assert abs(morse.Q(f * morse.Fc) / closed - 1) < 1e-6

# ---- two coupled coordinates (dimensionless) --------------------------
U2 = ((1 - sp.exp(-x))**2 + 0.75 * (z - 0.4 * x**2)**2 - F * (x + 0.3 * z))
grad = [U2.diff(x), U2.diff(z)]
hess = sp.hessian(U2, (x, z))
u2, g2, h2 = [sp.lambdify((x, z, F), q) for q in (U2, grad, hess)]


def merger(p):
    return list(g2(*p)) + [np.linalg.det(np.array(h2(*p), float))]


sol2 = root(merger, (0.65, 0.26, 0.43), tol=1e-13)
assert np.max(np.abs(sol2.fun)) < 1e-9
x2, z2, F2c = sol2.x
eigval, eigvec = np.linalg.eigh(np.array(h2(x2, z2, F2c), float))
assert abs(eigval[0]) < 1e-8 and eigval[1] > 0.1
v = eigvec[:, 0]
line = U2.subs({x: x2 + t * v[0], z: z2 + t * v[1]}, simultaneous=True)
b2 = float(line.diff(t, F).subs({t: 0, F: F2c}))
c2 = float(line.diff(t, 3).subs({t: 0, F: F2c}))
errors2 = []
for rel in (1e-2, 1e-3):
    field = F2c * (1 - rel)
    step = np.sqrt(2 * b2 * (F2c - field) / c2)
    ends = []
    for sign in (-1, 1):
        r = root(lambda p: g2(p[0], p[1], field),
                 np.array([x2, z2]) + sign * step * v, tol=1e-13)
        assert np.max(np.abs(r.fun)) < 1e-10
        det = np.linalg.det(np.array(h2(*r.x, field), float))
        ends.append((det, u2(*r.x, field)))
    ends.sort()                       # saddle has the negative determinant
    assert ends[0][0] < 0 < ends[1][0]
    Q2 = ends[0][1] - ends[1][1]
    lead2 = (4 * np.sqrt(2) / 3 * abs(b2)**1.5 / np.sqrt(abs(c2))
             * (F2c - field)**1.5)
    errors2.append(abs(Q2 / lead2 - 1))
assert errors2[1] < 3e-3 and errors2[1] < 0.3 * errors2[0]


# ---- exceptional cases ------------------------------------------------
def symmetric_Q(field):
    top = minimize_scalar(lambda y: -(1 - np.cos(y) - field * y * y / 2),
                          bounds=(0, 2), method="bounded",
                          options={"xatol": 1e-9})
    return -top.fun


def flat_Q(field):                    # restoring force cos(y^2)
    end = np.sqrt(np.arccos(field))
    return quad(lambda y: np.cos(y * y) - field, -end, end)[0]


def hump_Q(field):                    # image hump over a fixed level -D
    top = minimize_scalar(lambda y: image / y + field * y, bounds=(0.01, 1),
                          method="bounded", options={"xatol": 1e-10})
    return D - top.fun


hump_Fc = brentq(hump_Q, 5, 60, xtol=1e-12)
p_sym, p_flat = local_power(symmetric_Q, 1.0), local_power(flat_Q, 1.0)
p_hump = local_power(hump_Q, hump_Fc)
assert abs(p_sym - 2) < 5e-3
assert abs(p_flat - 1.25) < 5e-3
assert abs(p_hump - 1) < 5e-3


# ---- thermal evaporation of the example -------------------------------
def omega(curvature):                 # eV/nm^2 to rad/s
    return np.sqrt(abs(curvature) * e * 1e18 / mass)


def log_rate(field, T):
    xm = morse.points(field)[0]
    return (np.log(omega(morse.d[2](xm, field)) / (2 * np.pi))
            - morse.Q(field) / (kB * T))


target, T1, T2 = 1e5, 50.0, 80.0
F1, F2 = [brentq(lambda f: log_rate(f, T) - np.log(target),
                 0.5 * morse.Fc, 0.999 * morse.Fc) for T in (T1, T2)]
def1, def2 = 1 - F1 / morse.Fc, 1 - F2 / morse.Fc
assert abs(def2 / def1 / (T2 / T1)**(2 / 3) - 1) < 0.03
Q1, (xm, xb) = morse.Q(F1), morse.points(F1)
est1 = (3 * Q1 / (2 * D))**(2 / 3)
assert abs(est1 / def1 - 1) < 0.03
wm, wb = omega(morse.d[2](xm, F1)), omega(morse.d[2](xb, F1))

# full well integral against the harmonic one
config = quad(lambda y: np.exp(-(morse.d[0](y, F1) - morse.d[0](xm, F1))
                               / (kB * T1)), xm - 0.05, xb,
              points=[xm], limit=200)[0] * 1e-9
full_rate = (np.sqrt(const.k * T1 / (2 * np.pi * mass)) / config
             * np.exp(-Q1 / (kB * T1)))
anharm = full_rate / target
assert abs(anharm - 1) < 0.05

# quantum factors: parabolic barrier and harmonic well
ub, um = hbar * wb / (2 * kB * T1), hbar * wm / (2 * kB * T1)
assert ub < np.pi
through = quad(lambda q: np.exp(-q) / (1 + np.exp(-np.pi * q / ub)),
               -60, 60, points=[0], limit=400)[0]
assert abs(through / (ub / np.sin(ub)) - 1) < 1e-6
levels = np.sum(np.exp(-2 * um * (np.arange(400) + 0.5)))
zero_point = 1 / (2 * um) / levels
assert abs(zero_point / (np.sinh(um) / um) - 1) < 1e-9
quantum = through * zero_point
shift_F = kB * T1 * np.log(quantum) / (xb - xm)
T_cross = hbar * wb / (2 * np.pi * kB)
assert T_cross < T1
field_factor = np.exp(log_rate(1.01 * F1, T1) - log_rate(F1, T1))

# ---- output -----------------------------------------------------------
print(f"Well depth D = {D:.1f} eV, alpha = {alpha:.1f} 1/nm")
print(f"Ion mass = {mass_u:.0f} u, charge = 1 e")
print(f"Zero-field quantum = {1e3*hbar*omega(2*D*alpha**2):.1f} meV")
print(f"Merger: Fc = {morse.Fc:.3f} V/nm, xc = {morse.xc:.4f} nm")
print(f"b = {morse.b:.3f} e, c = {morse.c:.1f} eV/nm^3")
print(f"Prefactor Q/(1-F/Fc)^1.5 = {morse.leading(0):.3f} eV")
print("F/Fc, Q full, Q leading, Q corrected (eV)")
for f in (0.80, 0.90, 0.95, 0.99):
    lead = morse.leading(f * morse.Fc)
    corr = lead * (1 + morse.correction(f * morse.Fc))
    print(f"  {f:.2f}  {morse.Q(f*morse.Fc):.5f}  {lead:.5f}  {corr:.5f}")
print(f"Local power, Morse: {local_power(morse.Q, morse.Fc):.4f}")
print(f"Local power, symmetric well: {p_sym:.4f}")
print(f"Local power, quartically flat force: {p_flat:.4f}")
print(f"Local power, image hump on fixed level: {p_hump:.4f}")
print(f"Fixed-level hump vanishes at {hump_Fc:.2f} V/nm")
print(f"Two coordinates: soft mode = ({v[0]:.3f}, {v[1]:.3f})")
print(f"  law error at deficit 1%: {100*errors2[0]:.3f} %")
print(f"  law error at deficit 0.1%: {100*errors2[1]:.4f} %")
print(f"Target rate = {target:.0e} 1/s per atom")
print(f"Field at {T1:.0f} K = {F1:.3f} V/nm, deficit = {def1:.4f}")
print(f"Field at {T2:.0f} K = {F2:.3f} V/nm, deficit = {def2:.4f}")
print(f"Deficit ratio = {def2/def1:.4f}")
print(f"(T2/T1)^(2/3) = {(T2/T1)**(2/3):.4f}")
print(f"At {T1:.0f} K: Q = {Q1:.4f} eV, Q/kT = {Q1/(kB*T1):.2f}")
print(f"  deficit from leading law = {est1:.4f}")
print(f"  linear law D(1-F/Fc) = {D*def1:.4f} eV")
print(f"  xm = {xm:.4f} nm, xb = {xb:.4f} nm, gap = {xb-xm:.4f} nm")
print(f"  attempt frequency = {wm/(2*np.pi)/1e12:.3f} THz")
print("Neglected effects at this point:")
print(f"  anharmonic well: rate factor {anharm:.4f}")
print(f"  tunnelling: rate factor {through:.3f}")
print(f"  zero-point motion: rate factor {zero_point:.3f}")
print(f"  both: factor {quantum:.3f}, field shift {shift_F:.4f} V/nm")
print(f"  tunnelling crossover = {T_cross:.1f} K")
print(f"  field 1% higher: rate factor {field_factor:.1f}")
print(f"Polarizability volume = {pol_volume:.3f} nm^3")
print(f"  Fc = {polar.Fc:.2f} V/nm, prefactor"
      f" {polar.leading(0):.3f} eV")
print(f"  local power {local_power(polar.Q, polar.Fc):.4f}")
print(f"Image tail, plane {image_gap:.1f} nm behind x = 0")
print(f"  Fc = {tail.Fc:.2f} V/nm, prefactor {tail.leading(0):.3f} eV")
print(f"  local power {local_power(tail.Q, tail.Fc):.4f}")
print("OK")
```

Printed output:

```
Well depth D = 6.0 eV, alpha = 10.0 1/nm
Ion mass = 52 u, charge = 1 e
Zero-field quantum = 31.1 meV
Merger: Fc = 30.000 V/nm, xc = 0.0693 nm
b = -1.000 e, c = -6000.0 eV/nm^3
Prefactor Q/(1-F/Fc)^1.5 = 4.000 eV
F/Fc, Q full, Q leading, Q corrected (eV)
  0.80  0.37346  0.35777  0.37208
  0.90  0.12914  0.12649  0.12902
  0.95  0.04518  0.04472  0.04517
  0.99  0.00401  0.00400  0.00401
Local power, Morse: 1.5003
Local power, symmetric well: 2.0003
Local power, quartically flat force: 1.2500
Local power, image hump on fixed level: 1.0004
Fixed-level hump vanishes at 25.00 V/nm
Two coordinates: soft mode = (-0.901, -0.434)
  law error at deficit 1%: 0.259 %
  law error at deficit 0.1%: 0.0258 %
Target rate = 1e+05 1/s per atom
Field at 50 K = 27.916 V/nm, deficit = 0.0695
Field at 80 K = 27.149 V/nm, deficit = 0.0950
Deficit ratio = 1.3681
(T2/T1)^(2/3) = 1.3680
At 50 K: Q = 0.0743 eV, Q/kT = 17.24
  deficit from leading law = 0.0701
  linear law D(1-F/Fc) = 0.4168 eV
  xm = 0.0459 nm, xb = 0.0999 nm, gap = 0.0540 nm
  attempt frequency = 3.064 THz
Neglected effects at this point:
  anharmonic well: rate factor 0.9884
  tunnelling: rate factor 1.246
  zero-point motion: rate factor 1.402
  both: factor 1.746, field shift 0.0445 V/nm
  tunnelling crossover = 17.9 K
  field 1% higher: rate factor 27.9
Polarizability volume = 0.002 nm^3
  Fc = 34.20 V/nm, prefactor 2.941 eV
  local power 1.5008
Image tail, plane 0.2 nm behind x = 0
  Fc = 35.08 V/nm, prefactor 4.782 eV
  local power 1.5003
OK
```
